Why does the many-body expansion with overlapping fragments not count interactions twice?

I want to estimate the energy of a dodecahedral (H₂O)₂₀ cage from calculations on its 12 pentagonal rings. The rings overlap, so adding their energies counts every molecule three times. The generalised many-body expansion prescribes

E ≈ Σ E(Fᵢ) − Σ E(Fᵢ∩Fⱼ) + Σ E(Fᵢ∩Fⱼ∩Fₖ) − …

I recognise inclusion–exclusion, but that is a rule for counting elements, and an energy is not a sum over molecules. Why does it apply? Which interactions are kept and which are lost, and how is this related to the ordinary n-body expansion? I would like to see numbers for the cage.

Answer

The energy can be written as a sum over sets of molecules, with one increment for each set, and inclusion–exclusion applies to those sets. The formula counts once every increment whose set lies inside at least one fragment, and it omits all the others.

1. Premises and notation

(a) The system consists of N disjoint monomers at fixed positions. V is the set of all of them.

(b) Every subset S of V has an energy E(S), evaluated with its monomers placed as in the whole system. This number depends on S alone, and not on the fragments from which S was obtained. The empty set has E(∅) = 0.

(c) The fragments F₁, …, Fₘ are non-empty subsets of V, which may overlap in any way.

I write |S| for the number of elements of S, C(n, k) for the binomial coefficient, and Σ[condition] for a sum over everything that meets the condition.

A set A with q elements has C(q, k) subsets of size k. For q ≥ 1 the binomial theorem gives Σ[k = 0…q] (−1)^k C(q, k) = (1 − 1)^q = 0, while for q = 0 the sum is the single term 1. Hence

Σ[B ⊆ A] (−1)^|B| = 1 if A is empty, and 0 otherwise.   (1)

2. The energy as a sum of increments

Define the increment of a set S by

ΔE(S) = Σ[T ⊆ S] (−1)^(|S|−|T|) E(T).   (2)

Then ΔE(∅) = 0, and for one, two and three monomers

ΔE(1) = E(1),
ΔE(12) = E(12) − E(1) − E(2),
ΔE(123) = E(123) − E(12) − E(13) − E(23) + E(1) + E(2) + E(3).

These are the monomer energy, the pair interaction and the non-additive three-body energy.

Now add the increments of all subsets of some set U. The sums are finite, so their order may be exchanged:

Σ[S ⊆ U] ΔE(S) = Σ[T ⊆ U] E(T) Σ[S with T ⊆ S ⊆ U] (−1)^(|S|−|T|).

Each S in the inner sum is T together with a subset B of the remainder U∖T, and its sign is (−1)^|B|. By (1) the inner sum vanishes unless the remainder is empty, that is, unless T = U. Therefore

E(U) = Σ[S ⊆ U] ΔE(S).   (3)

This holds for the whole system, for each fragment and for each intersection of fragments. By premise (b), a given set S contributes the same number ΔE(S) to every U that contains it.

3. How often each increment is counted

For a non-empty set J of fragment labels, let F(J) be the intersection of the Fᵢ with i in J. Your expression, with each combination of distinct fragments taken once, is

Ẽ = Σ[non-empty J ⊆ {1, …, m}] (−1)^(|J|+1) E(F(J)).   (4)

Insert (3) for each E(F(J)) and collect the terms that contain a given ΔE(S):

Ẽ = Σ[S ⊆ V] w(S) ΔE(S),

w(S) = Σ[non-empty J with S ⊆ F(J)] (−1)^(|J|+1).

Let A(S) be the set of labels of the fragments that contain the whole of S. A set lies in an intersection if and only if it lies in every member of that intersection, so the condition S ⊆ F(J) is equivalent to J ⊆ A(S). Adding and subtracting the term with empty J gives

w(S) = 1 − Σ[J ⊆ A(S)] (−1)^|J|.   (5)

Call S covered if at least one fragment contains it. For a covered S the set A(S) is not empty, the sum in (5) vanishes by (1), and w(S) = 1. For an uncovered S the sum equals 1, and w(S) = 0. This proves the result:

Ẽ = Σ[S covered] ΔE(S).   (6)

For example, an increment that lies in three fragments enters three times through the fragments, is removed three times through their pairwise intersections, and is restored once through the triple intersection: 3 − 3 + 1 = 1.

Subtracting (6) from (3) with U = V gives the error:

E(V) − Ẽ = Σ[S not covered] ΔE(S).   (7)

No assumption about the sizes of the increments was needed. It follows that Ẽ = E(V) whenever all uncovered increments vanish. It also follows that adding a fragment changes Ẽ by the increments it newly covers, so a fragment lying inside another one has no effect.

4. Collecting equal intersections

Equation (4) has 2^m − 1 terms, but different J can give the same intersection. Dropping the empty intersections and merging equal ones leaves

Ẽ = Σ c(T) E(T),

where T runs over the distinct non-empty intersections, including the fragments themselves, and the c(T) are integers. By (3), the weight of ΔE(S) in this form is the sum of c(T) over all T that contain S. Each intersection is itself covered and so has weight 1. Taking S to be an intersection T therefore gives

c(T) = 1 − Σ[intersections T′ that strictly contain T] c(T′).   (8)

This fixes the coefficients one after another, from the largest sets downwards.

5. Reduction to the ordinary n-body expansion

Choose as fragments all C(N, n) unions of n distinct monomers. A set of at most n monomers can be completed to such a fragment, and a larger set fits into none. Equation (6) becomes

Ẽ = Σ[|S| ≤ n] ΔE(S) = E⁽ⁿ⁾,   (9)

which is the definition of the ordinary expansion truncated after the n-body terms. For n = N it equals E(V) by (3).

To express it through subsystem energies for n < N, insert (2) into (9). A set T of k monomers lies in C(N − k, l) sets of k + l monomers, each of which contributes E(T) with the sign (−1)^l. The coefficient of E(T) is thus

Σ[l = 0…n−k] (−1)^l C(N − k, l).

Pascal's rule, C(M, l) = C(M − 1, l) + C(M − 1, l − 1) with C(M − 1, −1) = 0, makes successive terms cancel, so that

Σ[l = 0…L] (−1)^l C(M, l) = (−1)^L C(M − 1, L).

With M = N − k and L = n − k this yields

E⁽ⁿ⁾ = Σ[k = 1…n] (−1)^(n−k) C(N − k − 1, n − k) Σ[|T| = k] E(T).   (10)

For n = 2 it reads E⁽²⁾ = Σ[i < j] E(ij) − (N − 2) Σ E(i).

6. The dodecahedron with pentagon fragments

Put one water molecule on each of the 20 vertices and take the 12 faces as fragments. Each of the 30 edges belongs to two faces, and each vertex to three. Two faces share an edge or nothing, three faces share a vertex or nothing, and four faces share nothing.

Equation (8) gives c = 1 for a face, c = 1 − 2 = −1 for an edge, and c = 1 − (3 − 3) = 1 for a vertex, which lies in three faces and three edges. The 4095 terms of (4) reduce to

Ẽ = Σ[12 faces] E(pentamer) − Σ[30 edges] E(dimer) + Σ[20 vertices] E(monomer).   (11)

The covered pairs are the 30 edges and the 12 × 5 = 60 face diagonals. Since two faces have at most two vertices in common, a set of k ≥ 3 monomers lies in at most one face, and 12 C(5, k) such sets are covered. The increments kept are therefore

monomers: 20 of 20
pairs: 90 of 190
triples: 120 of 1140
quadruples: 60 of 4845
quintuples: 12 of 15504

No larger set is covered. Equation (11) thus keeps some five-body increments while omitting 100 pair interactions, so it differs from every E⁽ⁿ⁾.

A set can be uncovered even when all its pairs are covered. Any two of the three neighbours of a vertex form a diagonal of one face, but these are three different faces. Their three pair increments are kept and their three-body increment is omitted.

7. Numerical illustration

To supply the energies E(S), assume a model in which each water molecule is a point dipole with a fixed axis, polarisable along that axis. The assumed parameters are a permanent moment μ = 2 D, a polarisability volume α/(4πε₀) = 1.5 Å³ and a regular dodecahedron of edge a = 2.8 Å. The formulas are in SI units, and all the energies below belong to this model.

Take a fivefold axis as the z axis, and put g = (1 + √5)/2 and ρ = a/(2 sin(π/5)). The vertices form four rings of five, with radii ρ, gρ, gρ, ρ at heights (g + 1)ρ/2, (g − 1)ρ/2, −(g − 1)ρ/2, −(g + 1)ρ/2. Their azimuths are 2πk/5 in the upper two rings and (2k + 1)π/5 in the lower two, with k = 0, …, 4.

Assume that all dipoles circulate about the axis in the same sense: the one at azimuth θᵢ points along eᵢ = (−sin θᵢ, cos θᵢ, 0). For two sites at distances ρᵢ and ρⱼ from the axis, joined by a vector d of length r and differing in azimuth by θ, the dipole–dipole coupling is

Gᵢⱼ = [eᵢ·eⱼ − 3(eᵢ·d)(eⱼ·d)/r²]/(4πε₀r³)
    = [cos θ − 3ρᵢρⱼ sin²θ/r²]/(4πε₀r³),

with Gᵢᵢ = 0. Define E(S) as the minimum, over the moments pᵢ of the monomers in S, of

W = Σ (pᵢ − μ)²/(2α) + ½ Σ[i, j] Gᵢⱼ pᵢ pⱼ.

Let G be the coupling matrix restricted to S, I the unit matrix and u a column of ones. Then

W = [pᵀ(I + αG)p − 2μ uᵀp + |S|μ²]/(2α),

which is stationary at (I + αG)p = μu. Substituting this solution gives

E(S) = (μ²/2α) [ |S| − uᵀ(I + αG)⁻¹u ].   (12)

For the whole cage the smallest eigenvalue of I + αG is 0.724, so this matrix and all its principal submatrices are positive definite. The stationary point is therefore a minimum for every S. A monomer has E = 0, and for a pair (12) gives

E(ij) = ΔE(ij) = μ²Gᵢⱼ/(1 + αGᵢⱼ).   (13)

The couplings are unchanged by the fivefold rotations, by inversion and by reflection in the vertical mirror planes of the cage. This leaves two kinds of face and three kinds of edge, with these energies in kJ/mol:

top or bottom face (2 of them): -142.12
side face (10): -31.57
edge of the top or bottom face (10): -20.47
edge from one of those faces to a middle ring (10): 10.27
edge between the two middle rings (10): -13.75

The faces add up to -599.9 kJ/mol and the edges to -239.5 kJ/mol. Equation (11) then gives

Ẽ = -360.4 kJ/mol.

We can compare this with the sum of increments in (6). The covered pairs, each taken once from (13), contribute -342.2 kJ/mol. By (3), the higher increments within a face add up to its energy minus its ten pair increments, and over the 12 faces they contribute -18.2 kJ/mol. The total is -360.4 kJ/mol, in agreement with (11).

Applying (12) to all 20 molecules gives

E(V) = -467.4 kJ/mol,

so the error (7) is -107.0 kJ/mol. The larger part of it, -63.4 kJ/mol, comes from the 100 uncovered pairs. The remaining -43.6 kJ/mol is the sum of the uncovered increments of three or more monomers.

The ordinary two-body expansion includes those pairs and gives E⁽²⁾ = -405.6 kJ/mol, which in this model is closer to E(V) than the pentagon estimate is. If the uncovered pairs are added to the 12 pentagons as further fragments, (6) shows that their increments are gained and nothing else changes. The estimate becomes -423.8 kJ/mol, closer to E(V) than either of the other two.